\section*{Read noise margin of a six-transistor SRAM cell}

\subsection*{Circuit, conventions and premises}

The cell has two identical halves. Each contains an n-channel driver to ground, a p-channel load to the supply $V_{DD}$, and an n-channel access transistor to a bitline. During a read the word line and both bitlines are held at $V_{DD}$. The driver and load gates of a half are joined and form its input. The node shared by its three transistors is its output.

All voltages are measured from ground, and the p-channel threshold is counted as a positive magnitude. The premises are these.

\begin{enumerate}
\item Every transistor has the same constant threshold $V_T$ and obeys the square law. With gate overdrive $g>0$ and drain-source voltage $v\ge 0$ (magnitudes for the p-channel device),
\begin{equation}
I=\beta\left(gv-\tfrac12v^2\right)\ \text{for } v<g,\qquad
I=\tfrac12\beta g^2\ \text{for } v\ge g .
\end{equation}
For $g\le0$ the current is zero, and gates draw no current.
\item The gain factors are $\beta_d$ (driver), $\beta_a$ (access) and $\beta_p$ (load), with $r=\beta_d/\beta_a\ge 1$ and $q=\beta_p/\beta_a$.
\item The read transfer curve $V_{out}=F(V_{in})$ is continuous, non-increasing and differentiable at the points where its slope is used.
\item The noise is static. Two equal sources $n$ stand in series with the two inputs, with the polarity that opposes the stored state.
\end{enumerate}

Let half 1 hold the low output $V_L$ and half 2 the high output $V_H$. The inputs are then
\begin{equation}
V_{G1}=V_H-n,\qquad V_{G2}=V_L+n. \label{loop}
\end{equation}
The static noise margin (SNM) is the largest $n$ for which the stored state still exists. The halves are identical, so exchanging their roles gives the other stored state the same margin.

\subsection*{Step 1: from noise to a square}

\textbf{Pause and predict.} The butterfly plot contains the curve $A$ of points $(u,F(u))$ and its mirror image $B$ of points $(F(w),w)$. What figure does the noise $n$ draw between the curves?

Put $u=V_{G1}$ and $w=V_{G2}$. The two halves require $V_L=F(u)$ and $V_H=F(w)$. Equation \eqref{loop} becomes
\begin{equation}
F(w)=u+n,\qquad w=F(u)+n .
\end{equation}
The point $(F(w),w)$ on $B$ therefore lies a distance $n$ to the right of, and a distance $n$ above, the point $(u,F(u))$ on $A$. The two points are opposite corners of a square of side $n$ with sides parallel to the axes.

For each $u$, define $s(u)$ as the side that satisfies
\begin{equation}
u+s=F\bigl(F(u)+s\bigr). \label{square}
\end{equation}
The left side increases strictly with $s$ and the right side does not increase, so there is at most one solution. The lobe of this state extends from the crossing point $F(u)=u$ to the noise-free stored state. At both ends $u=F(F(u))$, hence $s=0$. Between them $u<F(F(u))$, hence $s>0$.

The square lies inside the lobe. Any point $(a,b)$ in it has $a\ge u$ and $b\ge F(u)\ge F(a)$, so it is not below $A$. It also has $b\le w$ and $a\le F(w)\le F(b)$, so it is not to the right of $B$.

No square with the same left edge is larger. Suppose a square of side $s_0$ with lower left corner $(u,b)$ lies in the lobe. Then $b\ge F(u)$, and its upper right corner gives
\begin{equation}
u+s_0\le F(b+s_0)\le F\bigl(F(u)+s_0\bigr).
\end{equation}
By the monotonicity used above, $s_0\le s(u)$. The largest square in the lobe thus has side $\max_u s(u)$.

An equilibrium with noise $n$ is a solution of $s(u)=n$. Take as a further premise that $s$ has a single maximum in the lobe. As $n$ rises from zero, the stored state moves continuously from the end of the lobe to this maximum, and beyond it no equilibrium remains in the lobe. Hence
\begin{equation}
\mathrm{SNM}=\max_u s(u)=\text{side of the largest square}.
\end{equation}

\subsection*{Step 2: the loop gain at the largest square}

\textbf{Pause and predict.} At the maximum $s'(u)=0$. What does this say about the product of the two slopes?

Differentiate \eqref{square} with respect to $u$, with $w=F(u)+s$:
\begin{equation}
1+s'=F'(w)\,[F'(u)+s'] .
\end{equation}
Collecting $s'$ gives
\begin{equation}
s'\,[1-F'(w)]=F'(u)F'(w)-1. \label{gain}
\end{equation}
Since $F'(w)\le0$, the bracket on the left is at least 1. Therefore $s'=0$ exactly when
\begin{equation}
F'(u)\,F'(w)=1 .
\end{equation}
The product is the small-signal gain once around the loop. The side of the largest square is the series noise at which the loop gain equals 1.

\subsection*{Step 3: which transistors conduct}

Introduce
\begin{equation}
V_s=V_{DD}-V_T,\quad D=V_{DD}-2V_T,\quad y=V_{DD}-V_H,\quad x=V_{G2}-V_T .
\end{equation}
Here $y$ is the drop of the high node below the supply and $x$ is the overdrive of the driver in half 2.

\textbf{Pause and predict.} Each half has three transistors. Which one can be left out in each half near the limit?

The following conditions are premises for the operating point.

\begin{itemize}
\item \emph{Half 1.} The load has overdrive $V_{DD}-V_{G1}-V_T=y+n-V_T$, and it is off if $y+n\le V_T$. This is the same as $V_{G1}\ge V_s$. The access transistor has gate and drain at $V_{DD}$, so it is saturated with overdrive $V_s-V_L$. The driver is in its linear region.
\item \emph{Half 2.} The access transistor has overdrive $y-V_T$, and it is off if $y\le V_T$, which follows from the condition on half 1 when $n\ge0$. The driver is saturated and the load is in its linear region.
\end{itemize}

\subsection*{Step 4: the low node}

Equating the access and driver currents and dividing by $\beta_a/2$ gives
\begin{equation}
(V_s-V_L)^2=2rV_L\left(u-V_T-\tfrac12V_L\right).
\end{equation}
With $B=V_s+r(u-V_T)$, expansion yields
\begin{equation}
(1+r)V_L^2-2BV_L+V_s^2=0. \label{lowquad}
\end{equation}

\textbf{Pause and predict.} Which root belongs to a driver in its linear region?

Set $g=u-V_T$. At $V_L=g$ the left side of \eqref{lowquad} equals $(V_s-g)^2-rg^2$. For $g\le V_s$ it is negative when $g>V_s/(1+\sqrt r)$. Then $g$ lies between two real roots, and only the smaller satisfies $V_L<g$. Since $u\ge V_s$ means $g\ge D$, it is sufficient that $D>V_s/(1+\sqrt r)$, which is taken as a premise. Thus
\begin{equation}
V_L(u)=\frac{B-\sqrt{B^2-(1+r)V_s^2}}{1+r}. \label{low}
\end{equation}
Because $dB/du=r$, the slope and curvature are
\begin{align}
V_L'(u)&=\frac{r}{1+r}\left[1-\frac{B}{\sqrt{B^2-(1+r)V_s^2}}\right],\\
V_L''(u)&=\frac{r^2V_s^2}{[B^2-(1+r)V_s^2]^{3/2}}>0. \label{curv}
\end{align}

Inserting \eqref{low} into the equation for half 2 and removing the roots would give a quartic. To keep a quadratic, replace \eqref{low} by its tangent at $u=V_s$, the edge of the range in which the load of half 1 is off. This replacement is the one approximation made after the premises.

At $u=V_s$,
\begin{equation}
B=V_s+r(V_s-V_T)=(r+1)V_r,\qquad V_r=V_s-\frac{r}{r+1}V_T .
\end{equation}
Define $k=-V_L'(V_s)$. Dividing numerator and denominator of the slope by $(r+1)V_r$ gives
\begin{equation}
k=\frac{r}{r+1}\left[\sqrt{\frac{r+1}{r+1-V_s^2/V_r^2}}-1\right]. \label{k}
\end{equation}

The height $L_0=V_L(V_s)$ can be written with the same $k$. Let $\sigma=\sqrt{1-V_s^2/[(r+1)V_r^2]}$. Then \eqref{low} gives $L_0=V_r(1-\sigma)$, and \eqref{k} gives $1/\sigma=1+k(r+1)/r$. Eliminating $\sigma$,
\begin{equation}
L_0=\frac{V_r}{1+\dfrac{r}{k(r+1)}},\qquad
V_r=V_{DD}-\frac{2r+1}{r+1}V_T. \label{L0}
\end{equation}
The tangent is $V_L=L_0-k(u-V_s)$.

\subsection*{Step 5: the high node}

In half 2 the driver current is $\tfrac12\beta_dx^2$. The load has overdrive $V_{DD}-V_{G2}-V_T=D-x$ and source-drain voltage $y$. Equating the currents and dividing by $\beta_a/2$,
\begin{equation}
rx^2=qy\,[2(D-x)-y]. \label{high}
\end{equation}

\textbf{Pause and predict.} The loop supplies a second relation between $x$ and $y$. What shape does it have after the tangent replacement?

From \eqref{loop}, $u-V_s=V_T-y-n$. The tangent gives $V_L=L_0-k(V_T-y-n)$, and $x=V_L+n-V_T$. Therefore
\begin{equation}
x=ky+c,\qquad c=L_0+(1+k)(n-V_T). \label{line}
\end{equation}
This is a straight line, and the noise shifts it without changing its slope.

\subsection*{Step 6: the double root}

Insert \eqref{line} into \eqref{high} and collect powers of $y$:
\begin{equation}
a y^2-2\,[qD-(q+rk)c]\,y+rc^2=0,\qquad a=rk^2+2qk+q. \label{quad}
\end{equation}

\textbf{Pause and predict.} What must happen to the roots when the stored state disappears?

They must merge. For $c\le0$ there is an equilibrium with $y=0$, because the driver of half 2 is then off. As $c$ rises from zero, the roots of \eqref{quad} are at first real and distinct. They merge when
\begin{equation}
[qD-(q+rk)c]^2=ra\,c^2 .
\end{equation}
Taking the square root gives two candidates,
\begin{equation}
c=\frac{qD}{q+rk\pm\sqrt{ra}} .
\end{equation}
The plus sign gives a positive $c$. The minus sign gives either a larger positive value, a negative value or, for $q=r$, no finite value. The first merger met as $c$ rises from zero therefore has the plus sign. Dividing by $q$,
\begin{equation}
c^*=\frac{V_{DD}-2V_T}{1+k\dfrac rq+\sqrt{\dfrac rq\left(1+2k+k^2\dfrac rq\right)}} . \label{cstar}
\end{equation}
The product of the roots in \eqref{quad} is $rc^2/a$, so the merged root is $y^*=c^*\sqrt{r/a}$.

Does this agree with the loop-gain condition? Differentiating \eqref{high} gives
\begin{equation}
\frac{dy}{dx}=\frac{rx+qy}{q(D-x-y)} .
\end{equation}
At a double root the curve touches the line \eqref{line}, so $dy/dx=1/k$. The slope of half 2 is $dV_H/dV_{G2}=-1/k$, and that of half 1 is $-k$. Their product is 1. Since $dy/dx$ is positive, $y<D-x$, so the load is in its linear region as required.

\subsection*{Step 7: the margin}

\textbf{Pause and predict.} Solve \eqref{line} for the noise at $c=c^*$ before reading on.

The result is
\begin{equation}
n=V_T-\frac{L_0-c^*}{k+1}.
\end{equation}
With \eqref{L0} and \eqref{cstar} this is the Seevinck formula,
\begin{equation}
\begin{aligned}
\mathrm{SNM}=V_T-\frac1{k+1}\Biggl\{&
\frac{V_{DD}-\dfrac{2r+1}{r+1}V_T}{1+\dfrac{r}{k(r+1)}}\\
&-\frac{V_{DD}-2V_T}{1+k\dfrac rq+\sqrt{\dfrac rq\left(1+2k+k^2\dfrac rq\right)}}
\Biggr\},
\end{aligned}
\label{snm}
\end{equation}
with $k$ from \eqref{k}.

\textbf{Pause and predict.} Does the tangent make the margin too large or too small?

By \eqref{curv} the low-node curve is convex, so its tangent lies on or below it. In \eqref{square}, a lower $F(u)$ at fixed $u$ does not lower the right side, so it does not reduce $s(u)$. The tangent thus gives a square at least as large for every $u$. Within the stated conduction premises, \eqref{snm} is an upper bound on the margin obtained from the curve \eqref{low} itself.

\subsection*{Numerical illustration}

Take a model cell with $V_{DD}=1.8$ V, $V_T=0.45$ V and $r$ from 1 to 3. The load ratio is an assumed parameter, $q=0.1$, which describes a weak load.

For $r=2$ the steps give
\begin{align*}
V_s&=1.35\ \text{V}, & V_r&=1.05\ \text{V}, & k&=0.328,\\
L_0&=346\ \text{mV}, & c^*&=55.2\ \text{mV}, & y^*&=127\ \text{mV}.
\end{align*}
The margin follows as
\begin{equation}
\mathrm{SNM}=450\ \text{mV}-\frac{(346-55.2)\ \text{mV}}{1+0.328}=231\ \text{mV}.
\end{equation}

The table repeats this for the three ratios. Its last column is the largest square found numerically from \eqref{low} and \eqref{high}, without the tangent.

\begin{center}
\begin{tabular}{ccccc}
$r$ & $k$ & $y^*+\mathrm{SNM}$ (mV) & SNM, \eqref{snm} (mV) & without tangent (mV)\\ \hline
1 & 0.445 & 261 & 137 & 128\\
2 & 0.328 & 357 & 231 & 229\\
3 & 0.256 & 422 & 283 & 283
\end{tabular}
\end{center}

Every entry in the third column is below $V_T$, so the omitted load of half 1 and access transistor of half 2 are off. The last column does not exceed the formula in any row, as the convexity argument requires. In this model, raising the driver-to-access ratio from 1 to 3 raises the read margin from 137 mV to 283 mV.